**Decay of the density matrix on a dimerised chain: gap against temperature**

The program tests the decay rate $\kappa=(2/a)\,\text{arsinh}\{\sqrt{(E_g/2)^2+(\pi kT)^2}/(2\sqrt{t_1t_2})\}$ of the one-particle density matrix of a half-filled chain. Here $t_1$ and $t_2$ are the strong and weak hoppings, $a$ is the cell length, $E_g=2(t_1-t_2)$ is the gap and $kT$ is the thermal energy. The independent side is the density matrix obtained by diagonalising a ring of 1202 sites. The program asserts that rates measured from it agree with the formula within 1 % for four gaps in the cold insulator, and within 0.5 % for three temperatures in the metal and two in the insulator. It also asserts the $1/x$ law of the cold metal, the prefactors for strong and weak end bonds, the Bessel-function crossover at small gap, and the sum over poles of the Fermi function element by element. The output shows decay lengths $1/\kappa$, computed from the formula, of 50.0 bohr for the cold insulator with a gap of 0.02 hartree, 159.2 bohr for the metal at 316 K, and 47.7 bohr for the insulator at 316 K. At a gap of 0.36 hartree the measured rate is 0.588 per bohr, against 0.360 from the law linear in the gap, so proportionality holds for small gaps only.

## Numerical check

```python
# Result under test: in a half-filled dimerised tight-binding chain the
# one-particle density matrix P (per spin) decays at large distance x as
# exp(-kappa x), with
#   kappa = (2/a) asinh( sqrt((gap/2)^2 + (pi kT)^2) / (2 sqrt(t1 t2)) ),
# hence kappa ~ gap/(2v) in a cold insulator with a small gap and
# kappa ~ pi kT / v in a heated metal; the cold metal has |P| = b/(pi x)
# at odd x/b.
# Symbols: t1, t2 strong and weak hopping, t their mean, b site spacing,
# a = 2b cell length, v = 2 t b Fermi velocity, gap = 2 (t1 - t2).
# Hartree atomic units. The independent side is always the density matrix
# obtained by diagonalising a long ring in the site basis.
import numpy as np
from scipy import constants
from scipy.special import expit, k0, k1

t = 0.1
b = 2.5
a = 2 * b
v = 2 * t * b
gap0 = 0.02
kT0 = 0.001
cells = 601            # odd, so that the metallic ring has a closed shell
N = 2 * cells
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
hartree_K = constants.physical_constants["hartree-kelvin relationship"][0]

spectra = {}


def hoppings(gap):
    return t + gap / 4, t - gap / 4


def spectrum(gap):
    if gap not in spectra:
        t1, t2 = hoppings(gap)
        H = np.zeros((N, N))
        for i in range(N):
            j = (i + 1) % N
            H[i, j] = H[j, i] = -(t1 if i % 2 == 0 else t2)
        spectra[gap] = np.linalg.eigh(H)
    return spectra[gap]


def ring_row(gap, kT):
    """Row of P for site 0, whose right-hand bond is the strong one."""
    E, V = spectrum(gap)
    occ = (E < 0).astype(float) if kT == 0 else expit(-E / kT)
    return V @ (V[0] * occ)


def rate_formula(gap, kT):
    t1, t2 = hoppings(gap)
    w = np.sqrt((gap / 2) ** 2 + (np.pi * kT) ** 2)
    return 2 / a * np.arcsinh(w / (2 * np.sqrt(t1 * t2)))


def frequency_sum(gap, kT, m):
    """P between A in cell m and B in cell 0, from the poles of the Fermi
    function; m > 0 means weak end bonds, m <= 0 strong end bonds."""
    t1, t2 = hoppings(gap)
    omega = (2 * np.arange(4000) + 1) * np.pi * kT
    q = np.arccosh((t1**2 + t2**2 + omega**2) / (2 * t1 * t2))

    def g(n):
        return (-1) ** abs(n) * np.exp(-q * abs(n)) / (2*t1*t2*np.sinh(q))
    return 2 * kT * np.sum(t1 * g(m) + t2 * g(m - 1))


# --- band edges: gap and Fermi velocity from the ring levels
E_metal = spectrum(0.0)[0]
positive = E_metal[E_metal > 0]
v_levels = (positive[2] - positive[0]) * N * b / (2 * np.pi)
assert abs(v_levels / v - 1) < 1e-3
gap_levels = 2 * np.min(np.abs(spectrum(gap0)[0]))
assert abs(gap_levels / gap0 - 1) < 3e-3   # finite ring misses the edge

# --- cold metal: 1/x law; the ring adds a relative (pi j/N)^2/6
cold_metal = ring_row(0.0, 0)
cold_ins = ring_row(gap0, 0)
for j in range(1, 42, 2):
    exact = np.sin(np.pi * j / 2) / (np.pi * j)
    assert abs(cold_metal[j] / exact - 1) < 3e-3
for row in (cold_metal, cold_ins):
    assert np.max(np.abs(row[2::2])) < 1e-12
    assert abs(row[0] - 0.5) < 1e-12

# --- cold insulator: rate measured with the factor p^(-1/2) removed
gaps = [0.01, 0.02, 0.04, 0.36]
cold_rates = []
for gap in gaps:
    row = ring_row(gap, 0)
    p1 = round(12 * t / gap)
    p2 = 2 * p1
    ratio = abs(row[2*p1 + 1] / row[2*p2 + 1]) * np.sqrt(p1 / p2)
    measured = np.log(ratio) / ((p2 - p1) * a)
    cold_rates.append(measured)
    # tolerance: next term of the large-distance expansion
    assert abs(measured / rate_formula(gap, 0) - 1) < 0.01
    t1, t2 = hoppings(gap)
    assert abs(np.log(t1 / t2) / a / rate_formula(gap, 0) - 1) < 1e-10
    if gap < 0.05:
        assert abs(measured / (gap / (2 * v)) - 1) < 0.01
    else:
        assert measured / (gap / (2 * v)) > 1.5   # proportionality fails

# --- prefactors for strong and weak end bonds, at a moderate gap
row = ring_row(0.2, 0)
t1, t2 = hoppings(0.2)
r = t2 / t1
n = 20
strong = 0.5 * (-r)**n * np.sqrt((1 - r*r) / (np.pi * n))
weak = -0.5*(-r)**n / (2*np.sqrt(np.pi) * n**1.5 * np.sqrt(1 - r*r))
assert abs(row[2*n + 1] / strong - 1) < 0.05      # corrections ~ 1/n
assert abs(row[N - (2*n - 1)] / weak - 1) < 0.05

# --- crossover function of the small-gap insulator
kap = rate_formula(gap0, 0)
for j in range(5, 122, 2):
    z = kap * j * b
    front = np.sin(np.pi * j / 2) * kap * b / np.pi
    assert abs(cold_ins[j] / (front * (k1(z) + k0(z))) - 1) < 0.01
    assert abs(cold_ins[N - j] / (front * (k1(z) - k0(z))) - 1) < 0.01

# --- frequency sum against the ring, element by element
for gap, kT in ((gap0, kT0), (gap0, 0.004), (0.0, 0.004)):
    row = ring_row(gap, kT)
    for m in range(3, 101):
        for index, cell in ((2*m + 1, -m), (N - (2*m - 1), m)):
            value = frequency_sum(gap, kT, cell)
            assert abs(row[index] - value) < 1e-12 + 1e-8 * abs(value)

# --- heated metal: measured rate, and the low-temperature closed form
temps = [0.001, 0.002, 0.004]
hot_rates = []
for kT in temps:
    row = ring_row(0.0, kT)
    scale = 2 * t / (np.pi * kT)
    j1 = 2 * round(1.5 * scale) + 1
    j2 = 2 * round(2.5 * scale) + 1
    measured = np.log(abs(row[j1] / row[j2])) / ((j2 - j1) * b)
    hot_rates.append(measured)
    assert abs(measured / rate_formula(0.0, kT) - 1) < 5e-3
    assert abs(measured / (np.pi * kT / v) - 1) < 5e-3
hot_metal = ring_row(0.0, kT0)
for j in range(1, 302, 2):
    closed = np.sin(np.pi*j/2) * kT0/(2*t) / np.sinh(np.pi*kT0*j/(2*t))
    assert abs(hot_metal[j] / closed - 1) < 1e-3

# --- heated insulator: both energies enter in quadrature
both_rates = []
both_cases = ((0.001, 150, 220), (0.004, 40, 80))
for kT, p1, p2 in both_cases:
    row = ring_row(gap0, kT)
    measured = np.log(abs(row[2*p1+1] / row[2*p2+1])) / ((p2 - p1) * a)
    both_rates.append(measured)
    assert abs(measured / rate_formula(gap0, kT) - 1) < 5e-3
    simple = np.sqrt((gap0 / 2)**2 + (np.pi * kT)**2) / v
    assert abs(measured / simple - 1) < 0.01

# --- the effect of heat on the insulator appears only far out
hot_ins = ring_row(gap0, kT0)
x_T = v * (gap0 / 2) / (np.pi * kT0)**2
change = {p: hot_ins[2*p+1] / cold_ins[2*p+1] - 1 for p in (50, 100, 200)}
assert abs(change[50]) < 0.01 and abs(change[200]) > 0.1


def reach(row, limit):
    """Largest odd separation to the right with |P| >= limit."""
    odd = np.arange(1, cells, 2)
    return odd[np.abs(row[odd]) >= limit].max()


limit = 1e-4
reach_ins = reach(cold_ins, limit)
reach_hot = reach(hot_metal, limit)
reach_metal = 1 / (np.pi * limit)
assert reach_ins < reach_hot < cells - 2
assert reach_hot < reach_metal

print(f"mean hopping t = {t:.3f} hartree")
print(f"site spacing b = {b:.2f} bohr, cell a = {a:.2f} bohr")
print(f"Fermi velocity v = {v:.3f} a.u.; from levels {v_levels:.4f} a.u.")
print(f"gap = {gap0:.3f} hartree, delta = {gap0/(4*t):.3f}")
print(f"t1, t2 = {hoppings(gap0)[0]:.4f}, {hoppings(gap0)[1]:.4f} hartree")
print(f"kT = {kT0:.4f} hartree = {kT0*hartree_K:.0f} K")
print(f"sites in the ring = {N}")
print("Cold insulator, rates in 1/bohr: measured, formula, gap/(2v)")
for gap, rate in zip(gaps, cold_rates):
    print(f"  gap {gap:.2f} hartree: {rate:.5f} "
          f"{rate_formula(gap, 0):.5f} {gap/(2*v):.5f}")
print("Heated metal, rates in 1/bohr: measured, formula, pi kT/v")
for kT, rate in zip(temps, hot_rates):
    print(f"  kT {kT:.3f} hartree: {rate:.5f} "
          f"{rate_formula(0.0, kT):.5f} {np.pi*kT/v:.5f}")
print(f"Heated insulator, gap {gap0:.2f} hartree, rates in 1/bohr:")
for case, rate in zip(both_cases, both_rates):
    print(f"  kT {case[0]:.3f} hartree: measured {rate:.5f}, "
          f"formula {rate_formula(gap0, case[0]):.5f}")
print("Decay lengths 1/kappa from the formula:")
for name, g_, T_ in (("cold insulator", gap0, 0), ("heated metal", 0.0, kT0),
                     ("heated insulator", gap0, kT0)):
    length = 1 / rate_formula(g_, T_)
    print(f"  {name}: {length:.1f} bohr = {length*bohr_nm:.2f} nm")
kT_equal = gap0 / (2 * np.pi)
print(f"heat and gap count equally at kT = {kT_equal:.5f} hartree "
      f"= {kT_equal*hartree_K:.0f} K")
print("|P| at j sites: cold metal, heated metal, insulator strong, weak")
for j in (1, 5, 21, 101, 201):
    print(f"  j = {j}: {1/(np.pi*j):.3e} {abs(hot_metal[j]):.3e} "
          f"{abs(cold_ins[j]):.3e} {abs(cold_ins[N-j]):.3e}")
print(f"onset distance of heat in the insulator x_T = {x_T:.0f} bohr")
for p, c in change.items():
    print(f"  heat alters strong-end P at {(2*p+1)*b:.1f} bohr: {100*c:.2f} %")
print(f"largest odd separation with |P| >= {limit:.0e}, in sites:")
print(f"  cold insulator (strong ends) {reach_ins}")
print(f"  heated metal {reach_hot}")
print(f"  cold metal, 1/(pi j) law: j up to about {reach_metal:.0f}")
print("no test failed")
```

Running it gives:

```
mean hopping t = 0.100 hartree
site spacing b = 2.50 bohr, cell a = 5.00 bohr
Fermi velocity v = 0.500 a.u.; from levels 0.5000 a.u.
gap = 0.020 hartree, delta = 0.050
t1, t2 = 0.1050, 0.0950 hartree
kT = 0.0010 hartree = 316 K
sites in the ring = 1202
Cold insulator, rates in 1/bohr: measured, formula, gap/(2v)
  gap 0.01 hartree: 0.01002 0.01000 0.01000
  gap 0.02 hartree: 0.02004 0.02002 0.02000
  gap 0.04 hartree: 0.04017 0.04013 0.04000
  gap 0.36 hartree: 0.58751 0.58889 0.36000
Heated metal, rates in 1/bohr: measured, formula, pi kT/v
  kT 0.001 hartree: 0.00629 0.00628 0.00628
  kT 0.002 hartree: 0.01258 0.01256 0.01257
  kT 0.004 hartree: 0.02514 0.02512 0.02513
Heated insulator, gap 0.02 hartree, rates in 1/bohr:
  kT 0.001 hartree: measured 0.02100, formula 0.02098
  kT 0.004 hartree: measured 0.03213, formula 0.03213
Decay lengths 1/kappa from the formula:
  cold insulator: 50.0 bohr = 2.64 nm
  heated metal: 159.2 bohr = 8.42 nm
  heated insulator: 47.7 bohr = 2.52 nm
heat and gap count equally at kT = 0.00318 hartree = 1005 K
|P| at j sites: cold metal, heated metal, insulator strong, weak
  j = 1: 3.183e-01 3.183e-01 3.711e-01 2.632e-01
  j = 5: 6.366e-02 6.360e-02 8.444e-02 3.492e-02
  j = 21: 1.516e-02 1.489e-02 1.506e-02 2.559e-03
  j = 101: 3.152e-03 2.136e-03 1.162e-04 5.246e-06
  j = 201: 1.584e-03 4.262e-04 5.462e-07 1.293e-08
onset distance of heat in the insulator x_T = 507 bohr
  heat alters strong-end P at 252.5 bohr: -0.20 %
  heat alters strong-end P at 502.5 bohr: -2.31 %
  heat alters strong-end P at 1002.5 bohr: -16.95 %
largest odd separation with |P| >= 1e-04, in sites:
  cold insulator (strong ends) 103
  heated metal 293
  cold metal, 1/(pi j) law: j up to about 3183
no test failed
```
